Dear colleague,

The attraction between two molecules without permanent dipoles can be computed in closed form if each molecule is replaced by one charged oscillator. The eight problems below build that energy step by step, and the last one puts in numbers for a model pair of N₂ molecules at the collision diameter.

The conventions are these. Units are SI. Each model molecule has a fixed charge $-q$ at its centre and a mobile charge $+q$ of mass $m$, bound isotropically with angular frequency $\omega_0$. This is a Drude oscillator. The displacement of the mobile charge in molecule $i$ is $\mathbf r_i=(x_i,y_i,z_i)$. Molecule 1 sits at the origin and molecule 2 at distance $R$ on the $z$ axis. The Coulomb interaction is taken as instantaneous, so retardation is left out. A negative energy means attraction relative to infinite separation.

## Problem 1. What is the polarizability of one oscillator?

Find the static dipole that a uniform field $\mathbf F$ induces, and express it through a polarizability volume $a$.

**Solution.** The potential energy in the field is

$$\tfrac12 m\omega_0^2 r^2-q\,\mathbf F\cdot\mathbf r .$$

Completing the square gives an oscillator of the same frequency, centred at $\mathbf r=q\mathbf F/(m\omega_0^2)$. The mean displacement in its ground state is this centre, so the mean dipole is $q\langle\mathbf r\rangle=\alpha\mathbf F$ with $\alpha=q^2/(m\omega_0^2)$. The polarizability volume is defined as $a=\alpha/(4\pi\varepsilon_0)$, hence

$$a=\frac{q^2}{4\pi\varepsilon_0\,m\omega_0^2}.$$

## Problem 2. How do the two oscillators couple?

Expand the Coulomb energy between the molecules to the lowest nonvanishing order in the displacements, for $|\mathbf r_i|\ll R$.

**Solution.** With $\mathbf R=R\hat{\mathbf z}$, the four pairs of charges give

$$V=\frac{q^2}{4\pi\varepsilon_0}\left[\frac1{|\mathbf R+\mathbf r_2-\mathbf r_1|}-\frac1{|\mathbf R+\mathbf r_2|}-\frac1{|\mathbf R-\mathbf r_1|}+\frac1R\right].$$

For a small vector $\mathbf r$,

$$\frac1{|\mathbf R+\mathbf r|}=\frac1R-\frac{z}{R^2}+\frac{3z^2-r^2}{2R^3}+\dots$$

The constant and linear terms cancel in the bracket. Among the quadratic terms, those that contain one molecule alone cancel too. The cross terms remain:

$$V=\frac{q^2}{4\pi\varepsilon_0R^3}\,(x_1x_2+y_1y_2-2z_1z_2).$$

Problem 1 lets you replace the prefactor. With the dimensionless coupling

$$s=\frac{a}{R^3},\qquad V=m\omega_0^2\,s\,(x_1x_2+y_1y_2-2z_1z_2).$$

From here on, this quadratic coupling defines the model.

## Problem 3. What are the normal modes?

Find the six frequencies of the coupled pair.

**Solution.** The three directions separate. Let $u$ stand for $x$, $y$ or $z$, and write the coupling in that direction as $m\omega_0^2\,c\,u_1u_2$. Then $c=s$ for $x$ and $y$, and $c=-2s$ for $z$. Introduce

$$u_\pm=\frac{u_1\pm u_2}{\sqrt2},\qquad u_1u_2=\frac{u_+^2-u_-^2}{2},$$

and transform the momenta in the same way. This rotation preserves the kinetic energy and the commutators. The potential energy becomes

$$\tfrac12m\omega_0^2\left[(1+c)\,u_+^2+(1-c)\,u_-^2\right].$$

Each direction therefore holds two independent oscillators:

| Mode | Squared frequency |
|---|---|
| $z_+$, in phase along the axis | $\omega_0^2(1-2s)$ |
| $z_-$, out of phase along the axis | $\omega_0^2(1+2s)$ |
| $x_+$ and $y_+$, in phase across the axis | $\omega_0^2(1+s)$ |
| $x_-$ and $y_-$, out of phase across the axis | $\omega_0^2(1-s)$ |

All six squares are positive when $0\le s<1/2$. I assume this range until Problem 7.

## Problem 4. What is the interaction energy?

Compute the ground-state energy of the pair relative to infinite separation, and determine its sign.

**Solution.** Each mode of frequency $\omega$ contributes $\hbar\omega/2$. At infinite separation $s=0$, and the six modes together have the energy $3\hbar\omega_0$. The difference is

$$E(R)=\frac{\hbar\omega_0}{2}\left[\sqrt{1+2s}+\sqrt{1-2s}+2\sqrt{1+s}+2\sqrt{1-s}-6\right].$$

No approximation has entered after the quadratic Hamiltonian was fixed. The charge $q$ and the mass $m$ have dropped out as separate parameters: $a$, $\omega_0$ and $R$ determine the energy.

The sign follows from the table. The six squared frequencies add up to $6\omega_0^2$ for every $s$, so the coupling spreads them without moving their mean. The square root is strictly concave, so spreading its arguments at fixed mean lowers the sum of the roots. Hence $E<0$ for $0<s<1/2$.

## Problem 5. What remains at large distance?

Expand $E$ in powers of $s$ and identify the coefficient of $R^{-6}$.

**Solution.** In $\sqrt{1+t}+\sqrt{1-t}$ the odd powers cancel:

$$\sqrt{1+t}+\sqrt{1-t}=2\sum_{k=0}^{\infty}\binom{1/2}{2k}t^{2k}.$$

Use $t=2s$ once and $t=s$ twice. The terms with $k=0$ cancel the $-6$, which leaves

$$E=\hbar\omega_0\sum_{k=1}^{\infty}\binom{1/2}{2k}\left(2^{2k}+2\right)s^{2k}.$$

The first two binomial coefficients are $-1/8$ and $-5/128$, multiplied by 6 and 18. Therefore

$$E=-\frac34\,\hbar\omega_0\frac{a^2}{R^6}-\frac{45}{64}\,\hbar\omega_0\frac{a^4}{R^{12}}+O(R^{-18}).$$

If the leading term is written as $-C_6/R^6$, then $C_6=\tfrac34\hbar\omega_0a^2$.

For $k\ge1$ the binomial coefficient contains one positive factor and an odd number of negative ones, so every term of the series is negative. The closed form thus lies below its leading term for $0<s<1/2$. The ratio of the second term to the first, $15s^2/16$, gives the relative difference to lowest order.

## Problem 6. How do two zero mean dipoles attract?

Find the correlations between the displacements, the mean coupling energy and the force.

**Solution.** The ground state is a product of Gaussians in the normal coordinates. It gives $\langle\mathbf r_1\rangle=\langle\mathbf r_2\rangle=0$, so neither molecule has a mean dipole. A mode of frequency $\omega$ has the variance $\hbar/(2m\omega)$. With the expression for $u_1u_2$ from Problem 3,

$$\langle x_1x_2\rangle=\langle y_1y_2\rangle=\frac{\hbar}{4m\omega_0}\left[\frac1{\sqrt{1+s}}-\frac1{\sqrt{1-s}}\right]<0,$$

$$\langle z_1z_2\rangle=\frac{\hbar}{4m\omega_0}\left[\frac1{\sqrt{1-2s}}-\frac1{\sqrt{1+2s}}\right]>0.$$

Along the axis the fluctuating dipoles are correlated in parallel, and across it antiparallel. Both correlations lower $V$. Inserting them gives

$$\langle V\rangle=\frac{\hbar\omega_0s}{2}\left[\frac1{\sqrt{1+s}}-\frac1{\sqrt{1-s}}+\frac1{\sqrt{1+2s}}-\frac1{\sqrt{1-2s}}\right].$$

To lowest order this is $-\tfrac32\hbar\omega_0s^2$, twice the interaction energy. The other part, $+\tfrac34\hbar\omega_0s^2$, is the rise in the internal energy of the two oscillators. The correlation costs half of what the coupling gains.

The force follows from the Hellmann–Feynman theorem. Since $V$ is proportional to $R^{-3}$ at fixed displacements,

$$F=-\frac{dE}{dR}=-\left\langle\frac{\partial V}{\partial R}\right\rangle=\frac{3\langle V\rangle}{R}.$$

A negative $F$ pulls the molecules together.

## Problem 7. Where does the model break down?

Determine the distance at which the pair loses its stability, and describe the approach to it from outside.

**Solution.** As $R$ decreases, $s$ grows, and the first squared frequency to reach zero is $\omega_0^2(1-2s)$. This happens at $s=1/2$, that is, at

$$R_c^3=2a .$$

To see what the soft mode does, apply a static field $F_z$ along the axis. By symmetry $z_1=z_2$, and force balance reads

$$m\omega_0^2(1-2s)\,z_1=qF_z .$$

The pair then has the axial polarizability volume

$$a_{\text{pair}}=\frac{2a}{1-2s},$$

which diverges at $R_c$. This is the polarization catastrophe: each dipole enhances the field on the other until no restoring force is left. For $R<R_c$ the potential energy decreases without bound along $z_+$, and the model has no ground state.

The energy stays finite as $R\to R_c$ from outside. Setting $s=1/2$ in the closed form gives the limit

$$E\to\hbar\omega_0\left(\sqrt2+\frac{\sqrt6}{2}-3\right),$$

which is −0.361 in units of $\hbar\omega_0$. The leading term alone would give $-3/16$ in the same units. The force diverges, because $\langle V\rangle$ contains $-1/\sqrt{1-2s}$.

The variance $\langle z_+^2\rangle=\hbar/(2m\omega_0\sqrt{1-2s})$ diverges as well. This contradicts the condition $|\mathbf r_i|\ll R$ of Problem 2. The catastrophe is thus a property of the quadratic model, at a point where the expansion that led to this model no longer holds.

## Problem 8. What does the model give for N₂–N₂ at the collision diameter?

Represent each N₂ molecule by an isotropic Drude oscillator, so that its orientation plays no part. Take an assumed polarizability volume $a=$ 1.7 Å³, an assumed oscillator quantum $\hbar\omega_0=$ 15 eV and an assumed collision diameter $\sigma=$ 3.7 Å. The collision diameter is defined as the finite centre-to-centre distance at which the total pair energy is zero. Find the dispersion energy and the force at $R=\sigma$, and the sensitivity to $\sigma$.

**Solution.** Begin with stability. The critical distance is $R_c=(2a)^{1/3}=$ 1.50 Å, so $\sigma/R_c=$ 2.46. The pair is on the stable side, and the coupling is $s=a/\sigma^3=$ 0.0336.

The formulas of Problems 4 to 6 then give:

| Quantity at $R=\sigma$ | Value |
|---|---|
| Energy $E$, closed form | −12.685 meV |
| Leading term $-C_6/\sigma^6$ | −12.672 meV |
| Coefficient $C_6$ | 32.5 eV Å⁶ |
| Mean coupling energy $\langle V\rangle$ | −25.4 meV |
| Force $F$ | −20.6 meV/Å |

The closed form is deeper than the leading term by 0.106 percent. For these parameters the $R^{-6}$ law therefore reproduces the model's energy to that accuracy. Divided by Boltzmann's constant, the magnitude of $E$ corresponds to 147 K.

The dispersion energy does not vanish at $\sigma$, although the total pair energy does. By the definition of $\sigma$, all other contributions to the pair energy must add up to $-E(\sigma)$, which is 12.7 meV. This is the net repulsion that you would have to add to the oscillator model at this distance.

For the sensitivity, use the force from Problem 6:

$$-\frac{d\ln|E|}{d\ln R}=\frac{RF}{E}=\frac{3\langle V\rangle}{E}.$$

At $\sigma$ this exponent is 6.006. A small relative error in the collision diameter enters the energy multiplied by this factor, with opposite sign. A relative error in $a$ at fixed $R$ and $\omega_0$ is multiplied by a third of it, because $E/(\hbar\omega_0)$ depends on $a$ and $R$ through $a/R^3$. An error in $\hbar\omega_0$ at fixed $a$ and $R$ enters with the factor 1.

These numbers belong to the model with its three assumed parameters. If you have measured values of $a$ and $\sigma$ and a fitted $\hbar\omega_0$, put them into the closed form of Problem 4 after checking that $\sigma^3>2a$.